# Logarithmic slope of the deep tracer tail around a dislocation pipe: test program

```python
"""
Result under test: deep tail around an isolated fast-diffusion pipe.
  m(y,t) = tracer content per unit depth around the pipe, and
  -d ln m/dy = kappa = A(x) / (a sqrt(Delta-1)),
  A^2 = x^2 + 2 P,  P = x K1(x)/K0(x),  x = alpha exp(psi(nu)/2),
  nu = 2 + g (kappa y - 2),  g = P^2/(2 A^2),  d ln kappa/d ln t ~ -g.
Symbols: a pipe radius, D lattice and Dp pipe diffusivity, Delta = Dp/D,
  alpha = a/sqrt(D t), y depth, t time, psi the digamma function,
  K0, K1 modified Bessel functions.  Surface held at concentration 1.
Units: nm, s, eV, K.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.special import kve, digamma, erfc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import k as k_joule, e as e_charge

KB = k_joule / e_charge


def bessel_P(x):
    return x * kve(1, x) / kve(0, x)


def amplitude_A(x):
    return np.sqrt(x * x + 2 * bessel_P(x))


def tail_slope(y, t, D, Dp, a):
    """Derived formula: returns kappa, g, nu, x."""
    nu = 2.0
    for _ in range(80):
        x = a / np.sqrt(D * t) * np.exp(digamma(nu) / 2)
        A = amplitude_A(x)
        kappa = A / (a * np.sqrt(Dp / D - 1))
        g = bessel_P(x) ** 2 / (2 * A * A)
        nu = 2 + g * (kappa * y - 2)
    return kappa, g, nu, x


def laplace_slope(y, t, D, Dp, a, nodes=20):
    """Slope from numerical (Talbot) inversion of the content transform."""
    r = 2 * nodes / (5 * t)
    th = np.arange(1, nodes) * np.pi / nodes
    cot = 1 / np.tan(th)
    s = np.concatenate(([r + 0j], r * th * (cot + 1j)))
    w = np.concatenate(([0.5 + 0j], 1 + 1j * (th + (th * cot - 1) * cot)))
    x = a * np.sqrt(s / D)
    A = amplitude_A(x)
    kap = A / (a * np.sqrt(Dp / D - 1))
    F = A * A / (x * x * s) * np.exp(-kap * y)
    weight = w * np.exp(s * t)
    return np.sum((weight * kap * F).real) / np.sum((weight * F).real)


def simulate(D, Dp, a, R, h, times, planar=False, ny=120, n_out=48):
    """Finite volumes in (r,y), both regions resolved; L-stable time steps.
    Returns depths and the local slopes -d ln m/dy at the listed times."""
    n_in = 3
    edge = np.concatenate((np.linspace(0, a, n_in + 1),
                           a * np.geomspace(1, R / a, n_out + 1)[1:]))
    lo, hi = edge[:-1], edge[1:]
    mid = (lo + hi) / 2
    if not planar:
        mid[n_in:] = np.sqrt(lo[n_in:] * hi[n_in:])
    diff = np.where(np.arange(len(mid)) < n_in, Dp, D)
    if planar:
        vol = hi - lo
        res = ((hi - mid)[:-1] / diff[:-1] + (mid - lo)[1:] / diff[1:])
    else:
        vol = np.pi * (hi**2 - lo**2)
        res = (np.log(hi[:-1] / mid[:-1]) / diff[:-1]
               + np.log(mid[1:] / lo[1:]) / diff[1:]) / (2 * np.pi)
    cond = 1 / res
    main = np.zeros(len(mid))
    main[:-1] -= cond
    main[1:] -= cond
    radial = sp.diags([cond, main, cond], [-1, 0, 1])
    radial = sp.diags(1 / vol) @ radial
    dy = -2 * np.ones(ny)
    dy[-1] = -1
    lap_y = sp.diags([np.ones(ny - 1), dy, np.ones(ny - 1)],
                     [-1, 0, 1]) / h**2
    op = (sp.kron(radial, sp.identity(ny))
          + sp.kron(sp.diags(diff), lap_y)).tocsc()
    src = np.zeros((len(mid), ny))
    src[:, 0] = diff / h**2
    src = src.ravel()
    eye = sp.identity(op.shape[0], format="csc")
    gam = 1 - 1 / np.sqrt(2)
    c = np.zeros(op.shape[0])
    stops = np.concatenate((times[0] * 10 ** np.arange(-3, 0, 0.5), times))
    start, steps, slopes = 0.0, 16, []
    for stop in stops:
        dt = (stop - start) / steps
        lu = splu((eye - gam * dt * op).tocsc(),
                  permc_spec="MMD_AT_PLUS_A")
        for _ in range(steps):
            stage = lu.solve(c + gam * dt * src)
            rate = (stage - c) / (gam * dt)
            c = lu.solve(c + (1 - gam) * dt * rate + gam * dt * src)
        start = stop
        if stop >= times[0] * (1 - 1e-9):
            content = vol @ c.reshape(len(mid), ny)
            # far below the tail the content may reach rounding level
            content = np.maximum(content, 1e-300)
            slopes.append(-np.gradient(np.log(content), h))
    return h * np.arange(1, ny + 1), slopes


# ---- pole of the sine transform against direct quadrature (a = D = 1) ----
ratio0, s0 = 1e6, 1e-4
q0 = np.sqrt(s0)


def pole_condition(k):
    lam = np.sqrt(q0**2 - k**2)
    return (ratio0 - 1) * k**2 - amplitude_A(lam) ** 2


k_pole = brentq(pole_condition, 1e-9, q0 * (1 - 1e-9), xtol=1e-15)
y0 = 2 / k_pole


def transform(z):
    mu = q0 * z
    lam2 = q0**2 + mu**2
    den = lam2 + (ratio0 - 1) * mu**2 + 2 * bessel_P(np.sqrt(lam2))
    return (ratio0 - 1) * mu * q0**2 / (lam2 * den) * q0


direct = 2 / np.pi * quad(transform, 0, np.inf, weight="sin",
                          wvar=q0 * y0, epsabs=1e-9, limlst=500)[0]
lam_p = np.sqrt(q0**2 - k_pole**2)
K_ratio = kve(1, lam_p) / kve(0, lam_p)
residue = ((ratio0 - 1) * q0**2 / lam_p**2
           / (ratio0 - 1 + K_ratio**2) * np.exp(-k_pole * y0))
assert abs(direct / residue - 1) < 1e-4

# ---- logarithmic derivative of A against a finite difference ----
x0, step = 0.01, 1e-4
numeric_g = (np.log(amplitude_A(x0 * np.exp(step)))
             - np.log(amplitude_A(x0 * np.exp(-step)))) / (4 * step)
closed_g = bessel_P(x0) ** 2 / (2 * amplitude_A(x0) ** 2)
assert abs(numeric_g / closed_g - 1) < 1e-5
log_L = np.log(2 / x0) - np.euler_gamma
assert abs(amplitude_A(x0) ** 2 * log_L / 2 - 1) < 2e-3

# ---- worked example: magnesium, rough typical parameters ----
T, D0, Q_lat, Q_pipe, a = 500.0, 1e14, 1.4, 0.85, 0.5


def diffusivities(temp):
    return (D0 * np.exp(-Q_lat / (KB * temp)),
            D0 * np.exp(-Q_pipe / (KB * temp)))


D, Dp = diffusivities(T)
times = 1800.0 * np.array([1.0, np.sqrt(10.0), 10.0])
depths = [1200.0, 2400.0]
y_ref = 1800.0
grid, sim = simulate(D, Dp, a, 1200.0, 50.0, times)

print(f"temperature {T:.0f} K, prefactor {D0:.1e} nm2/s")
print(f"activation: lattice {Q_lat:.2f} eV, pipe {Q_pipe:.2f} eV")
print(f"pipe radius a = {a:.2f} nm")
print(f"lattice D = {D:.4f} nm2/s, pipe D' = {Dp:.4e} nm2/s")
print(f"Delta = D'/D = {Dp / D:.4e}")
print(f"pole test: quadrature {direct:.6f}, residue {residue:.6f}")
worst_sim = worst_inv = 0.0
for i, t in enumerate(times):
    width = np.sqrt(D * t)
    print(f"t = {t / 3600:.3f} h: sqrt(Dt) = {width:.2f} nm, "
          f"alpha = {a / width:.5f}, Delta alpha^2 = "
          f"{Dp / D * (a / width)**2:.2f}")
    for y in depths:
        kap, g, nu, x = tail_slope(y, t, D, Dp, a)
        k_sim = np.interp(y, grid, sim[i])
        k_inv = laplace_slope(y, t, D, Dp, a)
        worst_sim = max(worst_sim, abs(kap / k_sim - 1))
        worst_inv = max(worst_inv, abs(kap / k_inv - 1))
        print(f"  y = {y:.0f} nm: nu {nu:.3f}, x {x:.5f}, "
              f"A {amplitude_A(x):.4f}, g {g:.4f}")
        print(f"    slope (1/um): formula {-1e3 * kap:.4f}, inversion "
              f"{-1e3 * k_inv:.4f}, simulation {-1e3 * k_sim:.4f}")
print(f"largest deviation: from simulation {100 * worst_sim:.2f} %, "
      f"from inversion {100 * worst_inv:.2f} %")
assert worst_sim < 0.02
assert worst_inv < 0.01

# ---- decay length, simple logarithm, drift with time and depth ----
for i in (0, 2):
    kap = tail_slope(y_ref, times[i], D, Dp, a)[0]
    k_sim = np.interp(y_ref, grid, sim[i])
    L0 = (np.log(2 * np.sqrt(D * times[i]) / a)
          - (1 + np.euler_gamma) / 2)
    k_log = np.sqrt(2 / L0) / (a * np.sqrt(Dp / D - 1))
    assert abs(k_log / k_sim - 1) < 0.03
    print(f"decay length at {y_ref:.0f} nm, {times[i] / 3600:.1f} h: "
          f"{1 / kap:.1f} nm = {10 / kap:.0f} angstrom")
    print(f"  simple logarithm: L = {L0:.3f}, length {1 / k_log:.1f} nm; "
          f"simulation {1 / k_sim:.1f} nm")
k_first, k_last = [np.interp(y_ref, grid, sim[i]) for i in (0, 2)]
drift = np.log(k_last / k_first) / np.log(times[2] / times[0])
g_mid = tail_slope(y_ref, times[1], D, Dp, a)[1]
assert abs(drift + g_mid) < 0.006
print(f"d ln(kappa)/d ln t: simulation {drift:.4f}, -g {-g_mid:.4f}")
print(f"slope change over the decade in time: "
      f"{100 * (k_last / k_first - 1):.2f} %")
bend = (np.interp(depths[1], grid, sim[2])
        / np.interp(depths[0], grid, sim[2]) - 1)
assert abs(bend) < 0.03
print(f"slope change from 1200 to 2400 nm at 5 h: {100 * bend:.2f} %")

# ---- same diffusivities, planar fast path of half-width a ----
y_plane = 6000.0
grid_p, plane = simulate(D, Dp, a, 1200.0, 200.0, times, planar=True)
kp = [np.interp(y_plane, grid_p, plane[i]) for i in (0, 2)]
drift_plane = np.log(kp[1] / kp[0]) / np.log(times[2] / times[0])
assert -0.34 < drift_plane < -0.20
assert abs(drift_plane) > 3 * abs(drift)
print(f"planar path at {y_plane:.0f} nm: d ln(kappa)/d ln t = "
      f"{drift_plane:.4f}")

# ---- pipe diffusivity recovered from the simulated slope ----
x_last = tail_slope(y_ref, times[2], D, Dp, a)[3]
Dp_found = D * (1 + (amplitude_A(x_last) / (a * k_last)) ** 2)
assert abs(Dp_found / Dp - 1) < 0.04
print(f"D' recovered from 5 h slope: {Dp_found:.4e} nm2/s")

# ---- sizes of neglected effects, at 5 h and 1800 nm ----
t_end = times[2]
base = tail_slope(y_ref, t_end, D, Dp, a)[0]
overlap = []
for density in (1e12, 1e14):
    cell = 1e9 / np.sqrt(np.pi * density)
    grid_c, packed = simulate(D, Dp, a, cell, 50.0, times)
    change = np.interp(y_ref, grid_c, packed[2]) / k_last - 1
    overlap.append(change)
    print(f"overlap, {density:.0e} lines/m2 (cell {cell:.1f} nm): "
          f"kappa {100 * change:+.2f} %")
assert abs(overlap[0]) < 0.01 and overlap[1] < -0.05
aniso = tail_slope(y_ref, t_end, 1.2 * D, Dp, a)[0] / base - 1
warm = tail_slope(y_ref, t_end, *diffusivities(T + 5), a)[0] / base - 1
wide = tail_slope(y_ref, t_end, D, Dp, 1.2 * a)[0] / base - 1
print(f"lateral lattice D 20 % higher: kappa {100 * aniso:+.2f} %")
print(f"temperature 5 K higher: kappa {100 * warm:+.2f} %")
print(f"pipe radius 20 % larger: kappa {100 * wide:+.2f} %")
tilt = 1 / np.cos(np.radians(30)) - 1
mean_cos2 = quad(lambda u: u * u, 0, 1)[0]
print(f"lines inclined by 30 degrees: kappa {100 * tilt:+.2f} %")
print(f"ideal limit, random network with balanced junctions and no halo overlap: kappa times {mean_cos2**-0.5:.3f}")
print(f"line speed that shifts a pipe by sqrt(Dt) in 5 h: "
      f"{np.sqrt(D * t_end) / t_end:.5f} nm/s")
print(f"radial mixing time in pipe a^2/D' = {a * a / Dp:.2e} s")
print(f"lattice concentration at 1200 nm, 5 h: "
      f"{erfc(1200 / (2 * np.sqrt(D * t_end))):.1e} of surface value")
print("no test failed")
```

It prints:

```
temperature 500 K, prefactor 1.0e+14 nm2/s
activation: lattice 1.40 eV, pipe 0.85 eV
pipe radius a = 0.50 nm
lattice D = 0.7738 nm2/s, pipe D' = 2.7063e+05 nm2/s
Delta = D'/D = 3.4975e+05
pole test: quadrature 0.135850, residue 0.135850
t = 0.500 h: sqrt(Dt) = 37.32 nm, alpha = 0.01340, Delta alpha^2 = 62.78
  y = 1200 nm: nu 2.048, x 0.01680, A 0.6898, g 0.0594
    slope (1/um): formula -2.3329, inversion -2.3251, simulation -2.3241
  y = 2400 nm: nu 2.218, x 0.01768, A 0.6940, g 0.0601
    slope (1/um): formula -2.3472, inversion -2.3403, simulation -2.3393
t = 1.581 h: sqrt(Dt) = 66.37 nm, alpha = 0.00753, Delta alpha^2 = 19.85
  y = 1200 nm: nu 2.033, x 0.00940, A 0.6467, g 0.0522
    slope (1/um): formula -2.1869, inversion -2.1812, simulation -2.1803
  y = 2400 nm: nu 2.172, x 0.00981, A 0.6495, g 0.0527
    slope (1/um): formula -2.1967, inversion -2.1916, simulation -2.1906
t = 5.000 h: sqrt(Dt) = 118.02 nm, alpha = 0.00424, Delta alpha^2 = 6.28
  y = 1200 nm: nu 2.022, x 0.00527, A 0.6108, g 0.0466
    slope (1/um): formula -2.0655, inversion -2.0612, simulation -2.0602
  y = 2400 nm: nu 2.140, x 0.00546, A 0.6128, g 0.0469
    slope (1/um): formula -2.0725, inversion -2.0686, simulation -2.0676
largest deviation: from simulation 0.38 %, from inversion 0.34 %
decay length at 1800 nm, 0.5 h: 427.3 nm = 4273 angstrom
  simple logarithm: L = 4.217, length 429.4 nm; simulation 428.9 nm
decay length at 1800 nm, 5.0 h: 483.3 nm = 4833 angstrom
  simple logarithm: L = 5.369, length 484.5 nm; simulation 484.5 nm
d ln(kappa)/d ln t: simulation -0.0530, -g -0.0525
slope change over the decade in time: -11.49 %
slope change from 1200 to 2400 nm at 5 h: 0.36 %
planar path at 6000 nm: d ln(kappa)/d ln t = -0.2770
D' recovered from 5 h slope: 2.7198e+05 nm2/s
overlap, 1e+12 lines/m2 (cell 564.2 nm): kappa -0.00 %
overlap, 1e+14 lines/m2 (cell 56.4 nm): kappa -20.27 %
lateral lattice D 20 % higher: kappa +8.66 %
temperature 5 K higher: kappa +4.97 %
pipe radius 20 % larger: kappa -15.27 %
lines inclined by 30 degrees: kappa +15.47 %
ideal limit, random network with balanced junctions and no halo overlap: kappa times 1.732
line speed that shifts a pipe by sqrt(Dt) in 5 h: 0.00656 nm/s
radial mixing time in pipe a^2/D' = 9.24e-07 s
lattice concentration at 1200 nm, 5 h: 6.5e-13 of surface value
no test failed
```
